# Soliton polarity in electronegative plasmas with equal-mass ions

An electronegative plasma contains singly charged positive and negative ions of the same mass \(m\), with undisturbed densities \(n_{+0}\) and \(n_{-0}=r\,n_{+0}\), where \(0<r<1\). Neutrality leaves the electrons the density \((1-r)n_{+0}\). The ions are cold. The electrons, including any trapped in a potential well, follow the Boltzmann law at temperature \(T_e\) (in energy units). Motion is one-dimensional and collisionless.

Measure the potential \(\phi\) in \(T_e/e\), densities in \(n_{+0}\), speeds in \(c_s=\sqrt{T_e/m}\), lengths in \(\lambda=\sqrt{\varepsilon_0T_e/(n_{+0}e^2)}\) and times in \(\lambda/c_s\). These units replace atomic units, which are unnatural here. Then

\[
\partial_t n_\pm+\partial_x(n_\pm u_\pm)=0,\qquad
\partial_t u_\pm+u_\pm\partial_x u_\pm=\mp\partial_x\phi,
\]
\[
\partial_x^2\phi=(1-r)e^{\phi}+n_--n_+ .
\]

## (a) Find the speed of long linear waves and their leading dispersion.

**Solution.** For disturbances proportional to \(e^{i(kx-\omega t)}\), the linear momentum equation gives \(u_\pm=\pm k\phi/\omega\). Continuity then gives the density changes \(k^2\phi/\omega^2\) for positive ions and \(-rk^2\phi/\omega^2\) for negative ions. Poisson's equation becomes

\[
-k^2=(1-r)-(1+r)\frac{k^2}{\omega^2}
\quad\Rightarrow\quad
\omega^2=\frac{(1+r)k^2}{k^2+1-r}.
\]

For small \(k\), expanding the square root,

\[
\omega\simeq Vk-\frac{V}{2(1-r)}k^3,\qquad V^2=\frac{1+r}{1-r}.
\]

Negative ions raise the speed: they add to the ion response and remove electrons that would shield the potential.

## (b) Derive the equation for a weak, long pulse moving to the right.

**Solution.** If \(\phi\sim\varepsilon\) and \(k\sim\varepsilon^{1/2}\), nonlinearity and dispersion both act on the time scale \(\varepsilon^{-3/2}\). This suggests

\[
\xi=\varepsilon^{1/2}(x-Vt),\quad \tau=\varepsilon^{3/2}t,\quad
\partial_x=\varepsilon^{1/2}\partial_\xi,\quad
\partial_t=\varepsilon^{1/2}(-V\partial_\xi+\varepsilon\partial_\tau).
\]

Let \(s=\pm1\) be the charge sign and \(N\) the density of a species divided by its own background. Expand \(N=1+\varepsilon N_1+\varepsilon^2N_2\), \(u=\varepsilon u_1+\varepsilon^2u_2\) and \(\phi=\varepsilon\phi_1+\varepsilon^2\phi_2\). A prime means \(\partial_\xi\).

At first order, \(-VN_1'+u_1'=0\) and \(-Vu_1'+s\phi_1'=0\). All disturbances vanish far ahead of the pulse, so integration gives

\[
u_1=\frac{s\phi_1}{V},\qquad N_1=\frac{s\phi_1}{V^2}.
\]

Poisson's equation at this order is \([(1-r)-(1+r)/V^2]\phi_1=0\), which reproduces \(V\).

At second order,

\[
-VN_2'+\partial_\tau N_1+u_2'+(N_1u_1)'=0,\qquad
-Vu_2'+\partial_\tau u_1+u_1u_1'+s\phi_2'=0.
\]

Because \(s^2=1\), the products are \(N_1u_1=\phi_1^2/V^3\) and \(u_1u_1'=\phi_1\phi_1'/V^2\). The momentum equation yields

\[
u_2'=\frac{s}{V^2}\partial_\tau\phi_1+\frac{1}{V^3}\phi_1\phi_1'+\frac{s}{V}\phi_2'.
\]

Inserting this in continuity and dividing by \(V\),

\[
N_2'=\frac{2s}{V^3}\partial_\tau\phi_1+\frac{3}{V^4}\phi_1\phi_1'+\frac{s}{V^2}\phi_2'.
\]

The quadratic term has the same sign for both species; the other two change sign with the charge.

The second-order Poisson equation, differentiated once, is

\[
\phi_1'''=(1-r)(\phi_2'+\phi_1\phi_1')+rN_{2-}'-N_{2+}'.
\]

In \(rN_{2-}'-N_{2+}'\), terms odd in \(s\) acquire the factor \(-(1+r)\) and the even term acquires \(-(1-r)\). The coefficient of \(\phi_2'\) is therefore \((1-r)-(1+r)/V^2=0\). What remains is

\[
\frac{2(1+r)}{V^3}\partial_\tau\phi_1+(1-r)\left(\frac{3}{V^4}-1\right)\phi_1\phi_1'+\phi_1'''=0.
\]

Multiply by \(V^3/[2(1+r)]=V/[2(1-r)]\), where the equality uses \(V^2\):

\[
\partial_\tau\phi_1+A\phi_1\phi_1'+B\phi_1'''=0,\qquad
A=\frac{3-V^4}{2V^3},\qquad B=\frac{V}{2(1-r)}.
\]

This is the Korteweg-de Vries (KdV) equation. Its \(B\) is the coefficient of \(-k^3\) in part (a). For \(r\to0\), \(A=1\) and \(B=1/2\), the values for an electron-ion plasma.

## (c) At what density ratio does the quadratic coefficient vanish, and why?

**Solution.** In terms of \(r\),

\[
3-V^4=\frac{3(1-r)^2-(1+r)^2}{(1-r)^2}
=\frac{2(1-4r+r^2)}{(1-r)^2}.
\]

The roots of the numerator are \(2\pm\sqrt3\). The larger exceeds 1 and would require a negative electron density. Hence

\[
r_c=2-\sqrt3\simeq0.268,
\]

with \(A>0\) below \(r_c\) and \(A<0\) above it. At \(r_c\), \(V=3^{1/4}\simeq1.316\). Setting the second derivative of the full charge density to zero numerically, for waves at the acoustic speed, also gives 0.267949.

The zero is a balance of second-order charge. At fixed speed \(V\), the ions contribute \(+(1-r)\,3\phi^2/(2V^4)\): both species are compressed at this order, and their charges partly cancel. The electrons contribute \(-(1-r)\phi^2/2\). Since \(V\) rises with \(r\), the ion term weakens until the two cancel at \(V^4=3\).

## (d) Find the solitary wave and its polarity.

**Solution.** Return to unstretched variables and write \(\phi=F(X)\), with \(X=x-(V+\delta)t\). The KdV equation becomes \(-\delta F'+AFF'+BF'''=0\). Integrate once with \(F\to0\) at infinity, multiply by \(F'\) and integrate again:

\[
BF''=\delta F-\tfrac12AF^2,\qquad
F'^2=\frac{\delta}{B}F^2\left(1-\frac{AF}{3\delta}\right).
\]

Exponential decay in the tails requires \(\delta>0\). A peak requires \(F'=0\) at nonzero \(F\), hence \(F=3\delta/A\). The trial form \(F=F_0\,\mathrm{sech}^2(X/W)\) has \(F'^2=(4/W^2)F^2(1-F/F_0)\), so

\[
F=\frac{3\delta}{A}\,\mathrm{sech}^2\frac{X}{W},\qquad W=2\sqrt{B/\delta}.
\]

The potential has the sign of \(A\). For \(r<r_c\) the pulse is compressive: positive ions and electrons are compressed and negative ions depleted. For \(r>r_c\) it is rarefactive: positive ions and electrons are depleted and negative ions compressed.

This conclusion belongs to weak KdV solitons, whose height vanishes as \(\delta\to0\). The formula fails close to \(r_c\), where its predicted height diverges at fixed \(\delta\). As \(r\to1\), \(V\) diverges and the model itself fails, because the Boltzmann law requires pulses that are slow compared with the thermal motion of the electrons.

## (e) What happens at the critical ratio and at finite amplitude?

**Solution.** For a steady pulse of speed \(M\), continuity gives \(N(M-u)=M\), and energy conservation in the pulse frame gives \((M-u)^2/2+s\phi=M^2/2\). Thus

\[
n_+=\left(1-\frac{2\phi}{M^2}\right)^{-1/2},\qquad
n_-=r\left(1+\frac{2\phi}{M^2}\right)^{-1/2}.
\]

Poisson's equation then integrates to \(\phi'^2/2+S(\phi)=0\), with

\[
\begin{aligned}
S={}&(1-r)(1-e^\phi)+M^2\left[1-\sqrt{1-2\phi/M^2}\right]\\
&+rM^2\left[1-\sqrt{1+2\phi/M^2}\right].
\end{aligned}
\]

A pulse runs from \(\phi=0\) to the first nonzero root of \(S\), with \(S<0\) between. No small-amplitude expansion has been made, so heights found this way are called the full cold-fluid values below.

Near \(r_c\), use \((1-y)^{-1/2}=1+y/2+3y^2/8+5y^3/16+\dots\) with \(y=\pm2\phi/M^2\):

\[
\begin{aligned}
\phi''={}&\left[(1-r)-\frac{1+r}{M^2}\right]\phi
+\frac{1-r}{2}\left(1-\frac3{M^4}\right)\phi^2\\
&+\left[\frac{1-r}{6}-\frac{5(1+r)}{2M^6}\right]\phi^3+\dots
\end{aligned}
\]

At \(r_c\) put \(M=V+\delta\). The linear coefficient is \(2(1+r)\delta/V^3=2(1-r)\delta/V\). The quadratic coefficient is of order \(\delta\), which makes its term negligible. With \((1+r)/V^6=(1-r)/V^4=(1-r)/3\), the cubic coefficient is \((1-r)(1/6-5/6)=-2(1-r)/3\). Multiplying by \(2\phi'\) and integrating,

\[
\phi'^2=2(1-r)\left[\frac{\delta}{V}\phi^2-\frac{\phi^4}{6}\right],\qquad
\phi_{\rm peak}=\pm\sqrt{\frac{6\delta}{V}}.
\]

Both polarities exist at the critical ratio. For \(\delta=10^{-4}\) the law gives \(\pm0.02135\); the roots of \(S\) are \(0.02138\) and \(-0.02132\).

Slightly away from \(r_c\), keep the quadratic term and set \(\delta=0\). The same integration gives, to leading order,

\[
\phi'^2=\frac{1-r}{3}\phi^3(\phi_*-\phi),\qquad \phi_*=1-\frac3{V^4}.
\]

The height \(\phi_*\) has the sign opposite to \(A\) and remains finite as \(\delta\to0\). A second branch therefore coexists with the KdV solitons near \(r_c\), so \(r_c\) separates the polarities of the weak branch alone. The formula for \(\phi_*\) holds only close to \(r_c\), and the branch has a limited range: at \(\delta=0.001\), \(S\) gives an opposite-sign pulse at \(r=0.06\) and 0.6 but none at \(r=0.04\) or 0.7.

## (f) How does ion pressure move the critical ratio?

**Solution.** Let both ion species have temperature \(T_i=\sigma T_e\) and respond adiabatically in one dimension, with pressure proportional to \(N^3\). The steady energy equation becomes

\[
\frac{M^2}{2N^2}+\frac{3\sigma}{2}N^2+s\phi=\frac{M^2}{2}+\frac{3\sigma}{2}.
\]

Substitute \(N=1+sa\phi+b\phi^2\). The terms of first and second order give

\[
a=\frac1{M^2-3\sigma},\qquad b=\frac{3(M^2+\sigma)}{2(M^2-3\sigma)^3}.
\]

Poisson's equation reads \(\phi''=[(1-r)-(1+r)a]\phi+(1-r)(\tfrac12-b)\phi^2\). With \(Q=(1+r)/(1-r)\), the linear term vanishes at \(V^2=Q+3\sigma\). The quadratic term vanishes when \(b=1/2\), that is, when

\[
Q^3=3(Q+4\sigma).
\]

For small \(\sigma\), put \(Q=\sqrt3+q\). Then \(9q=3q+12\sigma\), so \(q=2\sigma\). Since \(r=(Q-1)/(Q+1)\), the shift is \(2q/(\sqrt3+1)^2=2\sigma(2-\sqrt3)\), and \(r_c\simeq(2-\sqrt3)(1+2\sigma)\). Warm ions extend the compressive range.

## (g) Apply the result to a low-pressure etching plasma and judge the model.

Take \(T_e=3\) eV, \(n_{+0}=10^{10}\ \mathrm{cm^{-3}}\), \(m=80\) u, and pulses with \(\delta=0.04\). Compare \(r=0.1\) with \(r=0.5\), all else fixed.

**Solution.** The units are \(c_s=1.902\) km/s, \(\lambda=0.1288\) mm and \(T_e/e=3\) V. For \(r=0.1\), \(V=\sqrt{1.1/0.9}=1.1055\), \(A=0.5573\) and \(B=0.6142\). The KdV height is \(3(0.04)/0.5573=0.2153\), or 0.65 V. The full width at half maximum is \(2W\operatorname{arccosh}\sqrt2=1.763W\). Here \(W=2\sqrt{0.6142/0.04}=7.84\), so the width is \(1.763(7.84)(0.1288)=1.78\) mm. The same steps for \(r=0.5\) complete the table.

| Quantity | \(r=0.1\) | \(r=0.5\) |
|---|---:|---:|
| Pulse speed (km/s) | 2.18 | 3.37 |
| KdV peak (V) | 0.65 | −0.62 |
| Full cold-fluid peak (V) | 0.54 | −0.56 |
| KdV width (mm) | 1.78 | 2.99 |
| Full cold-fluid width (mm) | 1.58 | 3.00 |

Relative to the full cold-fluid values, KdV overestimates the heights by 19% and 11%. The full cold-fluid peak in the table is the root of \(S\) with the sign of \(A\), the smaller of the two in magnitude. The opposite branch has peaks \(-0.627\) and \(+1.415\), in \(T_e/e\). Reducing \(\delta\) from 0.04 to 0.001 changes them only to \(-0.533\) and \(+1.257\), whereas the KdV heights fall by a factor of 40.

Existence does not ensure stability. Inside the pulses of the table the two ion species drift relative to each other at \(0.32c_s\) and \(0.21c_s\). If that peak drift is treated as uniform, cold ions amplify a disturbance with \(k\lambda=1\) by 1.0 and 1.3 e-foldings per pulse transit, and waves with \(k\lambda\) from 2 to 5 grow faster still. Much shorter waves are stable: there is no growth at \(k\lambda=6\) for \(r=0.1\) or at \(k\lambda=12\) for \(r=0.5\). With \(T_i=0.1\) eV, no growth was found at \(k\lambda=0.5\), 1 or 2.

Strictly cold pulses are thus exposed to this instability, and nothing here shows that they survive. The time-dependent fluid equations were therefore solved with this ion temperature, and with the shortest waves filtered out, for \(600\lambda/c_s\), starting from warm-ion KdV solitons and from the same pulses reversed in sign. The solitons ended at 1.14 and 1.04 times their initial heights for \(r=0.1\) and 0.5. The reversed pulses fell to about 0.44 and 0.63. These two values shift by up to 0.02 with a finer mesh or a periodic box twice as long, and by up to 0.05 when the second-order correction to the initial ion fields is omitted. The soliton values shift by about 0.01.

The parameters are rough values for an inductively coupled reactor fed with a halogen-bearing gas. The assumed pressure, 1 mTorr at 600 K, is at the low end for such reactors. Real discharges contain several ion masses. Making the negative ion 5% heavier moves \(r_c\) to 0.281, and \(T_i=0.1\) eV with equal masses moves it to 0.284. Neither shift changes the polarity at \(r=0.1\) or 0.5, but a plasma with \(r\) near 0.27 cannot be classified by the cold equal-mass formula.

Larger mass differences matter much more. If \(\mu\) is the mass of the negative ion divided by that of the positive ion, the same expansion for cold ions gives the critical condition \(3(1-r/\mu^2)(1-r)=(1+r/\mu)^2\). Its root is 0.110 for Cl⁻ with Cl₂⁺ and 0.041 for F⁻ with CF₃⁺. In the second mixture a weak pulse at \(r=0.1\) is rarefactive. The table therefore applies only to ions of nearly equal mass, such as Br⁻ with HBr⁺.

Damping matters over the nonlinear time \(W/\delta\), which is 13 and 22 µs. With a rough ion-neutral cross section of \(10^{-14}\ \mathrm{cm^2}\), the neutral energy-loss rate times this time is 0.15 and 0.24. For friction between the ion species, let \(\nu\) be the rate at which negative ions lose their velocity relative to the positive ions through the force on them. A long wave has \(u_-=-u_+\). The dissipated power is then proportional to \(4r\nu u_+^2\), and the wave energy, kinetic plus an equal potential part, to \((1+r)u_+^2\). The loss rate is \(4r\nu/(1+r)\). With \(\nu\) at its small-drift value, an upper estimate, the corresponding products are 0.08 and 0.52. For a wave with \(k=1/W\), linear Landau theory gives amplitude-damping exponents of 0.05 and 0.12 in the same time. These are only rough guides for the pulses, because linear theory omits the trapping and reflection of electrons. The \(r=0.5\) pulse is thus appreciably damped while it evolves.

The Boltzmann assumption is the most delicate one for positive pulses, which trap electrons. Suppose the trapped electrons have a flat velocity distribution instead. With \(v\) in units of the electron thermal speed, their density falls below the Boltzmann value, relative to the background electron density, by

\[
\sqrt{\frac2\pi}\int_0^{\sqrt{2\phi}}\left(e^{\phi-v^2/2}-1\right)dv
\simeq\frac{4}{3\sqrt\pi}\phi^{3/2}.
\]

At the full cold-fluid peak for \(r=0.1\) the deficit is 0.062, while the quadratic Boltzmann term \(\phi^2/2\) is 0.016. The effect is large: with the flat distribution, the steady pulse at the same speed would peak at only about 0.04 V instead of 0.54 V. A \(\phi^{3/2}\) term also precedes \(\phi^2\) at small amplitude, so it would replace the KdV nonlinearity for positive pulses and allow weak ones above \(r_c\) as well. The flat distribution is the collisionless limit. With a rough electron-neutral cross section of \(10^{-15}\ \mathrm{cm^2}\), an electron at this pressure scatters about 25 times in the nonlinear time for \(r=0.1\). This refills the trapped population towards the Boltzmann value, although how completely is not computed here. The separation at \(2-\sqrt3\) therefore requires trapped electrons that are thermalised with the rest, as well as cold ions of equal mass and weak damping. The remaining values are in the numerical output.

## Numbers as computed

```
critical ratio 2-sqrt(3): 0.267949
critical ratio from full charge density: 0.267949
acoustic speed at critical ratio: 1.3161 c_s
critical pulses, excess speed 1e-04 c_s: 0.02138, -0.02132 Te/e
square-root law for them: +/-0.02135 Te/e
electron temperature: 3.0 eV
ion temperature: 0.10 eV
positive-ion density: 1.0e+10 cm^-3
ion mass: 80 u
gas pressure: 1.0 mTorr at 600 K
ion-neutral cross section (rough): 1e-14 cm^2
speed unit c_s: 1.902 km/s
length unit lambda: 0.1288 mm
excess speed of example pulses: 0.04 c_s
critical ratio with warm ions: 0.2845
critical ratio, negative ion 5% heavier: 0.2811
neutral drag rate: 1.10e+04 s^-1
ion-ion friction rate at small drift: 1.74e+04 s^-1
r = 0.1: V = 1.1055 c_s, A = 0.5573, B = 0.6142
  pulse speed: 2.179 km/s
  KdV peak: 0.2153 Te/e = 0.646 V
  exact cold-fluid peak: 0.1809 Te/e = 0.543 V
  KdV full width at half maximum: 1.779 mm
  exact full width at half maximum: 1.584 mm
  peak density change of +ions, -ions, electrons: 17.5, -11.5, 19.8 %
  opposite-sign exact peak: -0.6272 Te/e
  same at excess speed 0.001 c_s: -0.5328 Te/e
  warm-ion simulation, height kept, KdV / reversed sign: 1.137 / 0.435
  nonlinear time W/(excess speed): 13.3 us
  neutral energy-loss rate x that time: 0.146
  ion-ion energy-loss rate x that time (bound): 0.084
  Landau damping speed / excess speed: 0.050
  peak ion drift: 0.319 c_s; cold streaming growth at k lambda = 1: 1.00 e-foldings per transit
r = 0.5: V = 1.7321 c_s, A = -0.5774, B = 1.7321
  pulse speed: 3.371 km/s
  KdV peak: -0.2078 Te/e = -0.624 V
  exact cold-fluid peak: -0.1867 Te/e = -0.560 V
  KdV full width at half maximum: 2.987 mm
  exact full width at half maximum: 3.002 mm
  peak density change of +ions, -ions, electrons: -5.5, 6.5, -17.0 %
  opposite-sign exact peak: 1.4147 Te/e
  same at excess speed 0.001 c_s: 1.2573 Te/e
  warm-ion simulation, height kept, KdV / reversed sign: 1.043 / 0.627
  nonlinear time W/(excess speed): 22.3 us
  neutral energy-loss rate x that time: 0.245
  ion-ion energy-loss rate x that time (bound): 0.515
  Landau damping speed / excess speed: 0.123
  peak ion drift: 0.211 c_s; cold streaming growth at k lambda = 1: 1.29 e-foldings per transit
flat-trap electron deficit at r=0.1 peak: 0.0623 of n_e0
quadratic Boltzmann term there: 0.0164 of n_e0
```
